Choosing solver and run length for exclusion-limited hopping between oxide traps

An electron leaking through a gate oxide may cross in several short tunnelling steps, resting in traps on the way. If a trap that already holds an electron cannot accept another, a slow step leaves electrons queuing behind it. The flow between two traps then depends on how often the first is full while the second is empty, which their separate occupancies do not fix.

Programs that turn computed trap levels into a leakage current may therefore offer a choice of solver: mean-field rate equations, the full master equation, or kinetic Monte Carlo by Gillespie's method. The last also needs a run length. Both choices can be made from the theory below.

**The model behind the setting**

There are N traps, with occupations n_i = 0 or 1, between a left electrode ℓ and a right electrode r. The film has thickness L and a uniform field. Electron flow from left to right counts as positive. With e > 0 and μ_ℓ = 0,

E_i = ε_i − eV x_i/L,  μ_r = −eV.

The trap-to-trap rate is

K_ij = ν₀ exp(−2d_ij/ξ) exp[−max(0, E_j − E_i)/kT].

The 2 appears because a rate contains the square of an amplitude falling as exp(−d/ξ). Let Δ = E_j − E_i. Since max(0, Δ) − max(0, −Δ) = Δ,

K_ij/K_ji = exp(−Δ/kT).

An electrode fills an empty trap at rate Γf and empties a full one at rate Γ(1 − f). Here Γ = ν₀ exp(−2d/ξ), d is the distance to that electrode, and f = 1/{1 + exp[(E_i − μ)/kT]}.

At V = 0 these rates must give equilibrium. Try a product of Fermi functions. For a hop i → j, the forward flow divided by the backward flow is

[f_i/(1 − f_i)] [(1 − f_j)/f_j] K_ij/K_ji = exp(Δ/kT) exp(−Δ/kT) = 1.

At an electrode, (1 − f_i)Γf_i equals f_iΓ(1 − f_i). Every move is balanced by its reverse, so the product is stationary.

Exclusion is the only interaction kept. Trap–trap Coulomb energy, image forces, explicit lattice relaxation, electron spin and direct tunnelling between the electrodes are left out. The first is not small in general: at 1 nm and relative permittivity 20 the bare Coulomb energy is 0.072 eV, or 2.8 kT at 300 K. If it matters, the rates must be recomputed from the present configuration. The Gillespie step survives that change, but the Fermi product does not. In SiO₂, with relative permittivity 3.9, the same energy is 0.37 eV. The traps in the example below are about this close, so its occupancies and currents illustrate the model and are not predictions for a real oxide.

**What the master equation solves**

For a move a → b, let g_a = n_a and h_b = 1 − n_b if the site is a trap, and let both be 1 for an electrode. The total rate of leaving configuration n is

R(n) = Σ_ab K_ab g_a h_b.

The probabilities obey dp/dt = Wp. An off-diagonal element of W is the rate from the column's configuration to the row's, and a diagonal element is −R(n). Each column sums to zero, which conserves probability: 1ᵀW = 0, where 1ᵀ is a row of ones. Every trap can be filled and emptied by an electrode here, so all configurations are connected and the stationary p is unique.

The cost is the number of configurations, 2^N. Five traps give 32. Thirty give about 1.1 × 10⁹, and one double-precision vector of that length takes 8.6 GB.

**What mean field discards**

Gains minus losses from the other traps give

d⟨n_i⟩/dt = Σ_j [K_ji⟨n_j(1 − n_i)⟩ − K_ij⟨n_i(1 − n_j)⟩] + electrode terms.

Multiplying out the brackets,

d⟨n_i⟩/dt = Σ_j [K_ji⟨n_j⟩ − K_ij⟨n_i⟩ + (K_ij − K_ji)⟨n_i n_j⟩] + electrode terms.

The pair term cancels if K_ij = K_ji, but levels at different energies make the rates unequal. Mean field replaces ⟨n_i n_j⟩ by ⟨n_i⟩⟨n_j⟩.

Two traps show the consequence. Let entry to trap 1, the hop 1 → 2 and exit from trap 2 all have unit rate, with no reverse moves. Write p(n₁n₂). Balancing flow into and out of 00, 11 and 10 gives

p(01) = p(00),  p(01) = p(11),  p(00) + p(11) = p(10).

The probabilities of 00, 10, 01 and 11 are therefore 1/5, 2/5, 1/5 and 1/5. Entry needs n₁ = 0, so J = p(00) + p(01) = 2/5.

In mean field, J = 1 − ⟨n₁⟩ = ⟨n₁⟩(1 − ⟨n₂⟩) = ⟨n₂⟩. Hence (1 − J)² = J, or J² − 3J + 1 = 0, and the root below 1 is J = (3 − √5)/2 = 0.382. This is 4.5% below the true current. The true covariance is 1/5 − (3/5)(2/5) = −1/25: a full trap 1 is found with an empty trap 2 more often than independent traps would allow, and this helps the hop.

**The Gillespie step**

Let S(t) be the probability that no move has occurred by time t. Then S(t + dt) = S(t)(1 − R dt), so S = exp(−Rt). Setting S equal to a uniform random number u in (0, 1] gives the waiting time

τ = −ln(u)/R.

Given that a move occurs in dt, it is a → b with probability K_ab dt/(R dt) = K_ab/R. Each allowed move thus happens in dt with probability K_ab dt, which is what W states. There is no time-step error. One step is:

1. List the moves allowed by the present occupations and add their rates to get R.
2. Draw τ and credit that time to the present configuration.
3. Choose a move with probability K_ab/R, record it and update the occupations.

If τ passes the end of an averaging block, credit the time up to the boundary and draw again in the next block. This is legitimate because P(τ > s + t | τ > s) = exp[−R(s + t)]/exp(−Rs) = exp(−Rt): the time already waited has no influence.

**Averages that converge to the right quantity**

Occupancy is a fraction of time:

n̄_i = (1/T) Σ_k τ_k n_i(k),

where k labels the visits. Counting each visit once gives something else. Configuration n is left p(n)R(n) times per unit time, so an average over events tends to

Σ_n p(n)R(n)n_i / Σ_n p(n)R(n).

In the two-trap case R is 2 for configuration 01 and 1 for the others. The event average of n₁ is (2/5 + 1/5)/(6/5) = 1/2, while the occupancy is 3/5.

For the current there are three natural counters. Q_ℓ counts net entries from the left electrode, Q_r counts net exits to the right one, and Q_x adds Δx/L for every move. To compare them, define G(n) = Σ_i n_i(1 − x_i/L). The change of G equals the increment of Q_ℓ minus that of Q_x in each type of move:

- ℓ → i: 1 − x_i/L.
- i → j: −(x_j − x_i)/L.
- i → r: −(1 − x_i/L).

Reverse moves change all signs. Thus Q_ℓ − Q_x is the change of G over the run, which cannot exceed N in size. The same argument with H = Σ_i n_i x_i/L gives Q_x − Q_r = change of H. The currents from Q_ℓ and Q_x, or from Q_r and Q_x, therefore differ by at most N/T.

The long-time noise is also shared. If Q_ℓ = Q_x + b with b bounded, then Var Q_ℓ − Var Q_x = 2Cov(Q_x, b) + Var b. The covariance is at most the product of the two standard deviations, which grows as √T, so the difference divided by T vanishes. The choice among these three move counters does not shorten a long run.

**The error bar, and hence the run length**

Let Q be a counter that changes by c in a move. To follow ⟨exp(χQ)⟩, multiply each jump element of W by exp(χc). At long times the average grows as exp[λ(χ)T], where λ is the leading eigenvalue of the modified matrix. The logarithm of the average generates the mean and variance of Q, so

λ = χJ + χ²D/2 + …,  with Var Q ≈ DT.

Expand the matrix as W + χW₁ + χ²W₂/2, where W₁ and W₂ contain the jump rates times c and c². Expand the eigenvector as p + χy + χ²z, with its sum fixed at 1, so that 1ᵀy = 0. First order in χ reads

Wy + W₁p = Jp.

Summing the components, with 1ᵀW = 0 and 1ᵀp = 1, gives J = 1ᵀW₁p. Second order reads

Wz + W₁y + W₂p/2 = Jy + Dp/2.

Summing again and doubling,

D = 1ᵀW₂p + 2·1ᵀW₁y.

For the time integral of a configuration function A(n), such as an occupancy, W₁ is the diagonal matrix of A and W₂ = 0. The standard error of a time average is √(DT)/T = √(D/T).

A single trap filled at rate α and emptied to the right at rate β can be solved by hand. Let s = α + β and order the states as empty, full. Then p = (β, α)/s and J = αβ/s. Counting entries, W₁p = (0, J), so

Wy = Jp − W₁p = (Jβ/s)(1, −1).

With y = η(1, −1), Wy = −sη(1, −1), hence η = −Jβ/s². Since 1ᵀW₁y = αη and 1ᵀW₂p = J,

D = J − 2αβJ/s² = J(α² + β²)/(α + β)².

If one rate is much smaller than the other, D → J, as for independent random transfers. If they are equal, D = J/2: each transfer then takes two random waits of equal mean, one to fill and one to empty, and their sum varies less, relative to its mean, than a single wait does.

For a relative error δ in the current, set √(D/T) = δJ. Then

T = D/(δ²J²),  JT = F/δ²,  F = D/J.

F, the Fano factor, fixes the number of electrons that must cross when the current is obtained by counting moves. The same run also gives the current as the time average of A(n) = Σ_ab K_ab g_a h_b Δx/L, whose D follows from the diagonal formula above and is a different number. In the film below at 0.6 V it is about a third of the counting D, while the same average taken over the left contact alone is about four times noisier than counting.

**A five-trap film**

The film is 6 nm thick at 300 K, with ξ = 0.4 nm and ν₀ = 10⁴ µs⁻¹. These are round model parameters. The traps lie near 1, 2, 3, 4 and 5 nm, with small lateral and energy offsets, and the bias is 0.6 V. The full data stand in the numerical output.

Traps 1 and 2 are √(1.0² + 0.3²) = 1.044 nm apart, and the forward hop is downhill:

K₁₂ = 10⁴ exp(−2 × 1.044/0.4) = 54.1 µs⁻¹.

The reverse hop climbs 0.070 eV, so K₂₁ = 54.1 exp(−0.070/0.02585) = 3.6 µs⁻¹. The slowest forward step between neighbours is 2 → 3, at 33.4 µs⁻¹.

The occupancies show the queue. Each Gillespie value has a standard error below 0.001.

Trap: master equation / Gillespie / mean field
1: 0.750 / 0.749 / 0.768
2: 0.639 / 0.637 / 0.647
3: 0.360 / 0.360 / 0.349
4: 0.352 / 0.353 / 0.340
5: 0.250 / 0.251 / 0.232

Averaging over events instead gives 0.655 for trap 1 in the simulation and 0.656 from the weights pR: a well-converged value of the wrong quantity.

The master equation gives J = 15.64 µs⁻¹, or 2.507 pA. A run of 10,000 µs gives 15.62 µs⁻¹, or 2.503 pA. With D = 4.58 µs⁻¹ the predicted standard error is √(4.58/10,000) = 0.021 µs⁻¹, so the run lies 0.94 standard errors low. All 32 configuration probabilities agree within 2.03 of their own standard errors. The three counters agree to the printed digits, within the bound N/T = 0.0005 µs⁻¹.

Mean field gives 14.41 µs⁻¹, which is 7.9% below the master equation and far outside the sampling error. The step 2 → 3 shows how correlation enters. It carries the largest neighbour covariance, but the other three neighbour steps receive contributions of similar size, 1.0 to 1.3 µs⁻¹. The covariance of n₂ and n₃ is −0.0493, so

⟨n₂(1 − n₃)⟩ = 0.639 × 0.640 + 0.049 = 0.458.

Multiplied by 33.4 µs⁻¹ this is 15.3 µs⁻¹, of which the covariance supplies 1.6. The reverse hop is below 0.01 µs⁻¹. By charge conservation, the remaining 0.3 µs⁻¹ or so of the current crosses between traps 2 and 3 by longer moves.

**How long to run**

Here F = 4.58/15.64 = 0.293. An error of 1% in the current needs 0.293/0.01² ≈ 2900 electrons, or about 190 µs. An error of 0.1% needs a hundred times more.

Lower bias is more expensive in this film. The run length is proportional to D/J², and although D falls with the bias, J² falls faster. Recovering D from the printed standard errors of the 2000 µs runs:

- 0.3 V: J = 10.03 µs⁻¹, D = 0.0433² × 2000 = 3.7 µs⁻¹, F = 0.37. A 1% error needs about 370 µs.
- 0.1 V: J = 2.83 µs⁻¹, D = 0.0320² × 2000 = 2.0 µs⁻¹, F = 0.72. A 1% error needs about 2500 µs.

The sampled currents at these biases lie 1.0 and 1.5 standard errors below the master equation. As V → 0 the current vanishes, and a relative-error target loses its meaning; an absolute one should be set.

For a large network D is not available from W, but it can be estimated from blocks. Divide the run into B blocks much longer than the relaxation time, find the variance of the block currents, and divide by B to get the squared error of the mean. For nearly Gaussian blocks that variance is itself uncertain by a fraction √[2/(B − 1)], or 10% for B = 200. In the example the relaxation time is 0.049 µs, the blocks last 50 µs, and the block variance is 0.915 of its predicted value.

A trap that exchanges electrons slowly lengthens the relaxation time. In blocks shorter than that time its occupancy seldom changes, so neighbouring blocks agree and the error bar of that occupancy is too small. The error bar of the current can be wrong in the other direction. For the single trap with α = β, blocks much shorter than 1/s rarely contain more than one entry. The variance of the count per unit time is then close to J instead of D = J/2, and the error bar is too large by a factor of about √2.

**A check beyond the reach of the full matrix**

A one-way chain with unit rates has a closed current for any N. Give each configuration the weight ⟨0|X₁…X_N|0⟩, with X = A for a full trap and B for an empty one. Take A = 1 + q and B = 1 + q⁺, where q⁺|k⟩ = |k+1⟩, q|k⟩ = |k−1⟩ and q|0⟩ = 0. Since qq⁺ = 1,

AB = 2 + q + q⁺ = A + B,  ⟨0|B = ⟨0|,  A|0⟩ = |0⟩.

Let σ_i = +1 for an empty trap and −1 for a full one, and let w_i be the weight with site i deleted. By AB = A + B, gain minus loss across bond (i, i+1) is σ_i w_i − σ_{i+1} w_{i+1} for all four pair occupations. The sum over bonds is σ₁w₁ − σ_N w_N. The left and right electrodes contribute −σ₁w₁ and +σ_N w_N, so the weights are stationary.

Let Z_N = ⟨0|(A + B)^N|0⟩. Entry needs an empty first trap, so J = ⟨0|B(A + B)^(N−1)|0⟩/Z_N = Z_{N−1}/Z_N. Each factor 2 + q + q⁺ is a pair of up or down steps on heights 2k + 1. Adding an initial up and a final down step, Z_N counts paths of 2m steps, m = N + 1, that start and end at zero and never go below it. Reflecting the forbidden paths at their first visit to −1 gives

Z_N = C(2m, m) − C(2m, m+1) = (2m)!/[m!(m+1)!],

with C the binomial coefficient. Therefore

J = (N + 2)/[2(2N + 1)].

For N = 2 this is the 2/5 found above. For N = 30 it is 0.2623, and Gillespie sampling gives 0.2628 with standard error 0.0006.

**Which setting to use**

Use the master equation while 2^N configurations can be stored and solved; it has no sampling error and supplies D. Beyond that, use Gillespie's method, with time-weighted occupancies. For a current obtained by counting moves, the run must be long enough for F/δ² electrons to cross. Each occupancy needs its own error bar, and that of a slow trap may need a far longer run. Validate it first on a small piece of the same network, judging differences in standard errors. Mean field is accurate when traps seldom block one another: with all levels of this film raised by 0.2 eV, so that the traps are mostly empty, its current is within 0.2%. Where traps are partly filled it suits a first survey. The 8% found here belongs to this example and this bias: in the same film the mean-field current is about 1% low at 0.3 V and about 20% high at 0.1 V, and where the trap levels are scattered by 0.1 eV or so the error at 0.6 V can have either sign, with overestimates that can be several times larger than 8%.

Table of computed values

```
thermal energy at 300 K: 0.02585 eV
film 6.0 nm, decay length 0.4 nm, bias 0.6 V
attempt rate: 1.0e+04 1/us
bare Coulomb energy, 1 nm, permittivity 20: 0.0720 eV
trap 1: x 1.0 nm, y 0.0 nm, level 0.0 eV, biased level -0.100 eV
trap 2: x 2.0 nm, y 0.3 nm, level 0.03 eV, biased level -0.170 eV
trap 3: x 3.1 nm, y 0.0 nm, level -0.04 eV, biased level -0.350 eV
trap 4: x 4.0 nm, y 0.3 nm, level 0.02 eV, biased level -0.380 eV
trap 5: x 5.0 nm, y 0.0 nm, level 0.0 eV, biased level -0.500 eV
rate left electrode -> trap 1: 66.000 1/us
rate trap 1 -> 2: 54.065, back 3.6055 1/us
rate trap 2 -> 3: 33.430, back 0.0316 1/us
rate trap 3 -> 4: 87.088, back 27.2887 1/us
rate trap 4 -> 5: 54.065, back 0.5212 1/us
rate trap 5 -> right electrode: 66.000 1/us
equilibrium max deviation from Fermi product: 9.4e-17
one-way chain, 5 sites, master-equation current: 0.318182 (unit rate)
relaxation time: 0.0490 us
simulated time: 10000 us in 200 blocks; events: 1117870
occupancy: exact, Gillespie, std error, mean field, event average (exact)
trap 1: 0.74979 0.74949 0.00065 0.76803 0.65571
trap 2: 0.63867 0.63740 0.00087 0.64713 0.57373
trap 3: 0.36014 0.36001 0.00093 0.34917 0.43129
trap 4: 0.35197 0.35281 0.00093 0.34039 0.41254
trap 5: 0.25026 0.25088 0.00066 0.23203 0.32785
event average, Gillespie, traps 1-5: 0.65525 0.57367 0.43139 0.41272 0.32806
pair correlation of traps 2 and 3: -0.04927
largest state-probability deviation: 2.03 std errors
exact current: 15.6444 1/us = 2.5065 pA
Gillespie current, counter left: 15.6243 1/us
Gillespie current, counter right: 15.6243 1/us
Gillespie current, counter all moves: 15.6243 1/us
Gillespie current, left counter: 2.5033 pA
predicted std error of current: 0.0214 1/us = 0.0034 pA
left-counter deviation: -0.94 std errors
noise D: 4.5786 1/us; from eigenvalue differences: 4.5786 1/us
Fano factor D/J: 0.2927
block variance / predicted variance: 0.915
mean-field current: 14.4113 1/us, error -7.88 percent
bias 0.1 V: exact 2.8329, Gillespie 2.7850, std error 0.0320 1/us
bias 0.3 V: exact 10.0324, Gillespie 9.9910, std error 0.0433 1/us
30-site chain: formula 0.26230, Gillespie 0.26283, std error 0.00060 (unit rate)
```
